**Area-weighted against number-weighted mean grain diameter**

For grain diameters $d$ that are lognormal by number, with natural-log standard deviation $s$ and grain area proportional to $d^2$, the area-weighted mean exceeds the number-weighted mean by the factor $e^{2s^2}$. The program integrates the moments directly from the density and asserts this law for $s=0.3$, 0.5 and 0.7. It also asserts that area weighting keeps the log width $s$ and multiplies the median by $e^{2s^2}$, and that random points on a simulated grain population reproduce the ratio within sampling noise. For $s=0.5$ and a median of 500 nm, the output shows means of 566.6 nm and 934.1 nm, with a ratio of 1.6487. Simulated maps of 1000 grains scatter about a mean ratio of 1.645 with a standard deviation of 0.081. Separate estimates give changes of about $-1$ % each for lost small grains and rejected edge grains, $+6$ % for half of the grains being halved by twins, and $-5$ % for a gamma distribution with the same coefficient of variation.

## Check in Python

```python
"""Area-weighted versus number-weighted mean grain diameter.
Result under test: if the number distribution of diameters d is lognormal
with natural-log standard deviation s, and grain area is proportional to
d^2, then (area-weighted mean)/(number-weighted mean) = exp(2 s^2),
which is 1.65 for s = 0.5.
d50: median diameter; CV: standard deviation / mean, by number.
"""
import numpy as np
from scipy.integrate import quad
from scipy.stats import norm, gamma

rng = np.random.default_rng(12345)
s = 0.5
d50 = 500.0            # nm
n_map = 1000           # grains in one map
step = 50.0            # nm, map step
min_pixels = 10
twin_fraction = 0.5    # share of grains cut in two by a twin boundary
shape_power = 0.2      # area/d^2 proportional to d^shape_power


def integrate(g, width, low=0.0):
    """Integral of g(x) f(x) dx, x = d/d50, f the lognormal density."""
    def f(x):
        return (np.exp(-np.log(x)**2 / (2 * width**2))
                / (x * width * np.sqrt(2 * np.pi)))
    edges = np.exp(width * np.arange(-9.0, 3 * width + 10.0))
    if low > 0:
        edges = np.concatenate(([low], edges[edges > low]))
    return sum(quad(lambda x: g(x) * f(x), a, b, epsabs=1e-13)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def moment(k, width):
    return integrate(lambda x: x**k, width)


def ratio_from_density(width):
    return moment(3, width) / (moment(2, width) * moment(1, width))


# Moments and ratio, integrated from the density, for several widths
for width in (0.3, 0.5, 0.7):
    for k in range(4):
        assert np.isclose(moment(k, width), np.exp(k**2 * width**2 / 2),
                          rtol=1e-7)
    assert np.isclose(ratio_from_density(width), np.exp(2 * width**2),
                      rtol=1e-7)
ratio = ratio_from_density(s)
assert round(ratio, 2) == 1.65
mean_number = d50 * moment(1, s)
mean_area = d50 * moment(3, s) / moment(2, s)
assert np.isclose(mean_area, d50 * np.exp(2.5 * s**2), rtol=1e-7)

# The area-weighted distribution: same log width, shifted median
m2 = moment(2, s)
log_mean = integrate(lambda x: x**2 * np.log(x), s) / m2
log_var = integrate(lambda x: x**2 * (np.log(x) - log_mean)**2, s) / m2
log_skew = integrate(lambda x: x**2 * (np.log(x) - log_mean)**3, s) / m2
assert np.isclose(log_mean, 2 * s**2, rtol=1e-6)
assert np.isclose(log_var, s**2, rtol=1e-6)
assert abs(log_skew) < 1e-6
median_area = d50 * np.exp(log_mean)
area_below = 1 - integrate(lambda x: x**2, s, median_area / d50) / m2
assert np.isclose(area_below, 0.5, atol=1e-6)

# Shares of number and of area held by grains above the number mean
cut = mean_number / d50
share_number = integrate(lambda x: 1.0, s, cut)
share_area = integrate(lambda x: x**2, s, cut) / m2
assert np.isclose(share_number, norm.cdf(-s / 2), atol=1e-6)
assert np.isclose(share_area, norm.cdf(1.5 * s), atol=1e-6)

# Random points on a simulated map hit grains in proportion to area
grains = d50 * np.exp(s * rng.standard_normal(400000))
cumulative = np.cumsum(np.pi * grains**2 / 4)
hits = np.searchsorted(cumulative, rng.random(400000) * cumulative[-1])
mean_points = grains[hits].mean()
ratio_points = mean_points / grains.mean()
assert abs(ratio_points / np.exp(2 * s**2) - 1) < 0.015  # sampling noise

# Link to the coefficient of variation, and a gamma law of equal CV
cv2 = moment(2, s) / moment(1, s)**2 - 1
assert np.isclose(ratio, (1 + cv2)**2, rtol=1e-7)
law = gamma(1 / cv2, scale=cv2)      # mean 1, variance cv2
g1, g2, g3 = [quad(lambda x: x**k * law.pdf(x), 0, 30, limit=300)[0]
              for k in (1, 2, 3)]
ratio_gamma = g3 / (g2 * g1)
assert np.isclose(ratio_gamma, 1 + 2 * cv2, rtol=1e-6)

# Base-10 reading of the same width
ratio_base10 = ratio_from_density(s * np.log(10))
assert np.isclose(ratio_base10, np.exp(2 * (s * np.log(10))**2), rtol=1e-6)

# Neglected effects, by weighted sums over a fine grid of diameters
z = np.linspace(-10, 12, 22001)
d = d50 * np.exp(s * z)
w = norm.pdf(z)


def ratio_of(diam, count, area=None):
    area = diam**2 if area is None else area
    return (np.sum(count * area * diam) / np.sum(count * area)
            / (np.sum(count * diam) / np.sum(count)))


assert np.isclose(ratio_of(d, w), ratio, rtol=1e-7)

d_min = np.sqrt(4 * min_pixels * step**2 / np.pi)
lost = norm.cdf(np.log(d_min / d50) / s)
ratio_cut = ratio_of(d, w * (d >= d_min))

map_side = np.sqrt(n_map * np.pi / 4 * m2) * d50
inside = np.clip(1 - d / map_side, 0, None)**2
ratio_edge = ratio_of(d, w * inside)
centres = rng.random((200000, 2))    # circle of diameter 0.2 in unit square
kept = np.all((centres > 0.1) & (centres < 0.9), axis=1).mean()
assert abs(kept - (1 - 0.2)**2) < 0.006

p = twin_fraction
ratio_twin = ratio_of(np.concatenate((d, d / np.sqrt(2))),
                      np.concatenate((w * (1 - p), 2 * p * w)))
ratio_shape = ratio_of(d, w, d**(2 + shape_power))
assert np.isclose(ratio_shape, np.exp((2 + shape_power) * s**2), rtol=1e-7)

maps = d50 * np.exp(s * rng.standard_normal((4000, n_map)))
map_ratios = ((maps**3).sum(axis=1) / (maps**2).sum(axis=1)
              / maps.mean(axis=1))


def change(value):
    return 100 * (value / ratio - 1)


print(f"log standard deviation s (natural log): {s:.2f}")
print(f"median diameter by number: {d50:.0f} nm")
print(f"<d>/d50: {moment(1, s):.4f}")
print(f"<d^2>/d50^2: {m2:.4f}")
print(f"<d^3>/d50^3: {moment(3, s):.4f}")
print(f"number-weighted mean diameter: {mean_number:.1f} nm")
print(f"area-weighted mean diameter: {mean_area:.1f} nm")
print(f"ratio of means, from the density: {ratio:.4f}")
print(f"ratio of means, random points on map: {ratio_points:.3f}")
print(f"median diameter by area: {median_area:.1f} nm")
print(f"log standard deviation by area: {np.sqrt(log_var):.4f}")
print(f"share of grains above number mean: {100*share_number:.1f} %")
print(f"share of area in those grains: {100*share_area:.1f} %")
print(f"coefficient of variation CV: {np.sqrt(cv2):.4f}")
print(f"ratio if s were in log10 units: {ratio_base10:.2f}")
print(f"grains in one map: {n_map}")
print(f"side of square map: {map_side/1000:.2f} um")
print(f"mean ratio over simulated maps: {map_ratios.mean():.3f}")
print(f"map-to-map standard deviation of ratio: {map_ratios.std():.3f}")
print(f"map step: {step:.0f} nm, minimum pixels: {min_pixels}")
print(f"smallest accepted diameter: {d_min:.1f} nm")
print(f"share of grains lost below it: {100*lost:.2f} %")
print(f"ratio with small grains lost: {ratio_cut:.4f}"
      f" (change {change(ratio_cut):+.1f} %)")
print(f"ratio with edge grains rejected: {ratio_edge:.4f}"
      f" (change {change(ratio_edge):+.1f} %)")
print(f"share of grains halved by twins: {100*p:.0f} %")
print(f"ratio with twins counted: {ratio_twin:.4f}"
      f" (change {change(ratio_twin):+.1f} %)")
print(f"shape-factor power of d: {shape_power:.1f}")
print(f"ratio with that shape factor: {ratio_shape:.4f}"
      f" (change {change(ratio_shape):+.1f} %)")
print(f"ratio for gamma law of same CV: {ratio_gamma:.4f}"
      f" (change {change(ratio_gamma):+.1f} %)")
print("all good")
```

Output:

```
log standard deviation s (natural log): 0.50
median diameter by number: 500 nm
<d>/d50: 1.1331
<d^2>/d50^2: 1.6487
<d^3>/d50^3: 3.0802
number-weighted mean diameter: 566.6 nm
area-weighted mean diameter: 934.1 nm
ratio of means, from the density: 1.6487
ratio of means, random points on map: 1.646
median diameter by area: 824.4 nm
log standard deviation by area: 0.5000
share of grains above number mean: 40.1 %
share of area in those grains: 77.3 %
coefficient of variation CV: 0.5329
ratio if s were in log10 units: 14.17
grains in one map: 1000
side of square map: 17.99 um
mean ratio over simulated maps: 1.645
map-to-map standard deviation of ratio: 0.081
map step: 50 nm, minimum pixels: 10
smallest accepted diameter: 178.4 nm
share of grains lost below it: 1.97 %
ratio with small grains lost: 1.6263 (change -1.4 %)
ratio with edge grains rejected: 1.6284 (change -1.2 %)
share of grains halved by twins: 50 %
ratio with twins counted: 1.7487 (change +6.1 %)
shape-factor power of d: 0.2
ratio with that shape factor: 1.7333 (change +5.1 %)
ratio for gamma law of same CV: 1.5681 (change -4.9 %)
all good
```
